\section*{Band offsets from partial alignment of charge-neutrality levels}

\section{Which levels are being aligned?}

\textbf{Q.} I can find the conduction-band offset between an oxide channel and its gate insulator by subtracting electron affinities. Why bring in another level?

\textbf{A.} Subtracting affinities assumes that joining the materials creates no new dipole. Near an interface, electronic states of each material extend into the other and charge can be redistributed. The charge-neutrality level, or CNL, is the reference for that response: a region is neutral when its CNL coincides with the level $E_0$ up to which the response is filled. If $E_0$ lies above the CNL, the region has extra electrons.

Let the channel $s$ occupy $x<0$ and the insulator $i$ occupy $x>0$. Electron energies increase upward. For material $j$, $\chi_j$ is the electron affinity, $G_j$ the band gap and $\Phi_j$ the depth of the CNL below the vacuum level. All are positive here. With the vacuum levels joined and no charge yet moved, the CNL mismatch is
\begin{equation}
M=E_{{\rm CNL},i}-E_{{\rm CNL},s}=-\Phi_i-(-\Phi_s)=\Phi_s-\Phi_i .
\end{equation}
If $M<0$, the insulator's CNL is the lower one, so electrons move into the insulator. The resulting dipole raises electron energies there and reduces the mismatch.

\textbf{Q.} Is $E_0$ just the channel Fermi level? A gate can move that level by a large amount.

\textbf{A.} It is not, and the distinction limits what the model describes. The response meant here is a polarization of states shared across the interface. It conserves charge within a thin layer, and this neutrality fixes $E_0$. It is not a set of traps that the channel can fill. That the polarization can be represented by a local level and a linear coefficient is an assumption of the model, not something I shall prove.

\section{From charge response to potential}

\textbf{Q.} Then write the assumption as an equation, with its sign.

\textbf{A.} Define $u_j(x)=E_{{\rm CNL},j}(x)-E_0$, and let $y=|x|$. The excess electron density is taken as
\begin{equation}
n_j(y)=-g_j e^{-y/\lambda_j}u_j(y),
\end{equation}
where $g_j$ is the response per volume and energy at the interface and $\lambda_j$ its decay length. A CNL below $E_0$ has $u_j<0$ and hence $n_j>0$. With $e>0$, the charge density is $\rho_j=-en_j=e g_j e^{-y/\lambda_j}u_j$.

The electrostatic potential $V$ obeys $V''=-\rho_j/\epsilon_j$, where $\epsilon_j$ is the absolute permittivity. The CNL follows the electron potential energy $-eV$, so $u_j''=-eV''=e\rho_j/\epsilon_j$. Therefore
\begin{equation}
\frac{d^2u_j}{dy^2}=\frac{e^2g_j}{\epsilon_j}e^{-y/\lambda_j}u_j .
\label{poisson}
\end{equation}
The interface is planar and abrupt, each material is a continuum, and slower band bending from doping is left out.

\textbf{Q.} The coefficient varies with position, so an ordinary exponential will not solve this.

\textbf{A.} A change of variable removes the difficulty. Set
\begin{equation}
t=z_j e^{-y/(2\lambda_j)},\qquad
z_j=2\lambda_j\sqrt{\frac{e^2g_j}{\epsilon_j}} .
\end{equation}
Since $dt/dy=-t/(2\lambda_j)$, two applications of the chain rule give
\begin{align}
\frac{du_j}{dy}&=-\frac{t}{2\lambda_j}\frac{du_j}{dt},\\
\frac{d^2u_j}{dy^2}&=\frac{t}{4\lambda_j^2}\frac{d}{dt}
\left(t\frac{du_j}{dt}\right)
=\frac{1}{4\lambda_j^2}\left(t^2\frac{d^2u_j}{dt^2}
+t\frac{du_j}{dt}\right).
\end{align}
On the right of (\ref{poisson}), $e^2g_j/\epsilon_j=z_j^2/(4\lambda_j^2)$ and $e^{-y/\lambda_j}=t^2/z_j^2$. Their product is $t^2/(4\lambda_j^2)$, so
\begin{equation}
t^2\frac{d^2u_j}{dt^2}+t\frac{du_j}{dt}-t^2u_j=0 .
\end{equation}
This is the modified Bessel equation of order zero, with solutions $I_0(t)$ and $K_0(t)$. Far away $t\to0$. There $K_0(t)$ behaves as $-\ln t$, which grows as $y/(2\lambda_j)$ and represents a constant field. With no outside field it must be absent. Hence
\begin{equation}
u_i=A I_0(t_i),\qquad u_s=B I_0(t_s).
\end{equation}
Because $I_0(0)=1$, $A$ and $B$ are the far values of CNL minus $E_0$. For small $t$, $I_0(t)-1\simeq t^2/4$, which decays as $e^{-y/\lambda_j}$. ``Far'' therefore means a few decay lengths from the interface.

\section{Matching the two materials}

\textbf{Q.} You still have two unknown amplitudes. Does $S$ enter as a fitted interpolation factor?

\textbf{A.} No. Two interface conditions determine both amplitudes. The potential is continuous, so the CNLs differ at $x=0$ by the bare mismatch:
\begin{equation}
A I_0(z_i)-B I_0(z_s)=M. \label{jump}
\end{equation}
With no additional charged sheet at the interface, $\epsilon\,du/dx$ is also continuous. Use $dI_0/dt=I_1$ and define the stiffness
\begin{equation}
C_j=\frac{\epsilon_j z_j I_1(z_j)}{2\lambda_j}.
\end{equation}
On the insulator side $y=x$, so $\epsilon_i\,du_i/dx=-C_iA$. On the channel side $y=-x$; the extra minus sign gives $\epsilon_s\,du_s/dx=+C_sB$. Equating them,
\begin{equation}
C_iA+C_sB=0,\qquad B=-\frac{C_i}{C_s}A .
\end{equation}
Substitution into (\ref{jump}) gives
\begin{align}
A\left[I_0(z_i)+\frac{C_i}{C_s}I_0(z_s)\right]&=M,\\
A=\frac{C_sM}{C_sI_0(z_i)+C_iI_0(z_s)},\qquad
B&=-\frac{C_iM}{C_sI_0(z_i)+C_iI_0(z_s)} .
\end{align}
Define $S$ as the fraction of the bare mismatch that survives far from the interface, $A-B=SM$. Then
\begin{equation}
\boxed{\frac1S=\frac{C_iI_0(z_s)+C_sI_0(z_i)}{C_s+C_i}} .
\label{S}
\end{equation}
For positive response both Bessel functions exceed one, so $0<S<1$.

\textbf{Q.} I asked for a band offset, not a CNL difference.

\textbf{A.} In each material the conduction edge lies $\Phi_j-\chi_j$ above the CNL. Subtracting the channel edge from the insulator edge,
\begin{align}
\Delta E_C&=(\Phi_i-\chi_i)-(\Phi_s-\chi_s)+A-B\nonumber\\
&=(\Phi_i-\chi_i)-(\Phi_s-\chi_s)+S(\Phi_s-\Phi_i)\nonumber\\
&=\chi_s-\chi_i+(1-S)(\Phi_i-\Phi_s). \label{offset}
\end{align}
At $S=1$ this is the affinity rule. As $S\to0$, the CNLs align and the offset becomes the difference of the edge heights above them. Equation (\ref{offset}) interpolates linearly between these values.

The valence edge is $G_j$ below the conduction edge. The channel valence edge minus the insulator valence edge is therefore
\begin{equation}
\Delta E_V=G_i-G_s-\Delta E_C.
\end{equation}

\textbf{Q.} How much charge has moved?

\textbf{A.} Integrate $\rho_i=\epsilon_i u_i''/e$ over the insulator. The far slope vanishes and the interface slope is $-C_iA/\epsilon_i$, so the charge per area is $C_iA/e$. The number of electrons gained by the insulator per area is
\begin{equation}
N=-\frac{C_iA}{e^2}.
\end{equation}
For $M<0$ we have $A<0$ and $N>0$, as expected.

\section{What sets the screening parameter?}

\textbf{Q.} Pinning is usually discussed for metal contacts. Which material's metal-contact parameter should I use here?

\textbf{A.} For an ideal metal of work function $\Phi_M$, with its screening charge at $x=0$, the metal fixes $E_0$ and $u_j(0)=\Phi_M-\Phi_j$. The far value is this divided by $I_0(z_j)$. The electron barrier is thus $\Phi_j-\chi_j+(\Phi_M-\Phi_j)/I_0(z_j)$, and its slope with $\Phi_M$ is
\begin{equation}
S_j^{\rm metal}=\frac1{I_0(z_j)}.
\end{equation}
Equation (\ref{S}) becomes
\begin{equation}
\frac1S=\frac{C_i}{C_s+C_i}\frac1{S_s^{\rm metal}}
+\frac{C_s}{C_s+C_i}\frac1{S_i^{\rm metal}} . \label{mean}
\end{equation}
The weights are positive and add to one, so within this model $S$ lies between the two metal-contact values. Each value is weighted by the \emph{other} side's stiffness, so the side with the smaller $C$ counts more. Using the insulator's value alone is a good approximation when $C_s\gg C_i$ and the two values of $1/S_j^{\rm metal}$ are not too different. Equation (\ref{mean}) also assumes that $g_j$ and $\lambda_j$ are the same against a metal as in the heterojunction.

\textbf{Q.} Would a very responsive channel then pin the junction completely?

\textbf{A.} Not by itself. Equation (\ref{S}) gives
\begin{equation}
\frac1S-I_0(z_i)=\frac{C_i[I_0(z_s)-I_0(z_i)]}{C_s+C_i}.
\end{equation}
Let $g_s$ grow with everything else fixed. Since $I_1/I_0\to1$ at large argument, $C_s\simeq\epsilon_sz_sI_0(z_s)/(2\lambda_s)$. The right side tends to $2\lambda_sC_i/(\epsilon_sz_s)$, which vanishes. The channel then acts like a metal, and $S\to1/I_0(z_i)$. With the decay lengths and permittivities fixed, full CNL alignment requires $g_j$ to become large on both sides. For two identical responses, (\ref{S}) gives $S=1/I_0(z)$, which does tend to zero.

\textbf{Q.} And where is the familiar picture of two charged sheets?

\textbf{A.} It is the weak-response limit. Let $D_j=g_j\lambda_j$ be the integrated response per area and energy. For small $z_j$,
\begin{align}
I_0(z_j)&\simeq1+\frac{z_j^2}{4}
=1+\frac{e^2D_j\lambda_j}{\epsilon_j},\\
C_j&\simeq\frac{\epsilon_jz_j^2}{4\lambda_j}=e^2D_j .
\end{align}
Put these in (\ref{S}) and keep the first correction to one:
\begin{align}
\frac1S&\simeq1+\frac{D_i(e^2D_s\lambda_s/\epsilon_s)
+D_s(e^2D_i\lambda_i/\epsilon_i)}{D_s+D_i}\nonumber\\
&=1+e^2\frac{D_sD_i}{D_s+D_i}
\left(\frac{\lambda_s}{\epsilon_s}+\frac{\lambda_i}{\epsilon_i}\right).
\label{sheet}
\end{align}
The responses combine in series. In this limit $u_j$ is nearly constant, so the charge follows $e^{-y/\lambda_j}$ and its mean depth is $\lambda_j$. The bracket is therefore the sheet separation, with each part divided by its own permittivity.

\textbf{Q.} Here a larger permittivity \emph{raises} $S$. I had learned that high-permittivity materials pin more strongly.

\textbf{A.} The two statements hold different things fixed. At fixed $g_j$ and $\lambda_j$, larger $\epsilon_j$ reduces the potential made by a given charge and weakens pinning. The usual empirical rule for metal contacts,
\begin{equation}
S_j^{\rm metal}\simeq\frac1{1+0.1(\epsilon_{\infty,j}-1)^2},
\label{empirical}
\end{equation}
compares different materials; $\epsilon_{\infty,j}$ is the relative optical permittivity. For that trend to agree with $S_j^{\rm metal}=1/I_0(z_j)$, $z_j$ must increase with $\epsilon_{\infty,j}$, so $g_j\lambda_j^2$ must increase faster than $\epsilon_j$. The rule is an input here. Permittivity alone does not determine $S$.

\section{An oxide channel on silicon dioxide}

\textbf{Q.} Put numbers in, and say which are secure.

\textbf{A.} Take amorphous In--Ga--Zn oxide on SiO$_2$. The following are rough typical values, not a fit to one sample.

\begin{center}
\begin{tabular}{lcc}
 & channel & SiO$_2$\\
$\chi$ (eV) & 4.2 & 0.9\\
$G$ (eV) & 3.1 & 9.0\\
CNL above valence edge (eV) & 3.0 & 4.5\\
$\epsilon_\infty$ (relative) & 3.8 & 2.2\\
$\lambda$ (nm) & 0.20 & 0.10
\end{tabular}
\end{center}

The affinities and gaps are the better known inputs; the CNLs and decay lengths are less secure. The CNL depths are
\begin{align}
\Phi_s&=4.2+3.1-3.0=4.30\ {\rm eV},\nonumber\\
\Phi_i&=0.9+9.0-4.5=5.40\ {\rm eV},
\end{align}
so $M=-1.10$ eV. Rule (\ref{empirical}) gives metal-contact values $0.5605$ for the channel and $0.8741$ for SiO$_2$. Solving $I_0(z_j)=1/S_j^{\rm metal}$ gives $z_s=1.631$ and $z_i=0.746$. With relative permittivities, the stiffnesses are $C_s=17.33$ and $C_i=3.28$ nm$^{-1}$. Hence
\begin{equation}
\frac1S=\frac{0.1591}{0.5605}+\frac{0.8409}{0.8741},
\qquad S=0.803.
\end{equation}
The less responsive insulator carries $84\%$ of the weight. The offsets are
\begin{align}
\Delta E_C&=4.2-0.9+(1-0.803)(5.40-4.30)\simeq3.52\ {\rm eV},\\
\Delta E_V&=9.0-3.1-3.52=2.38\ {\rm eV}.
\end{align}
The affinity rule gives $3.30$ eV and full CNL alignment $4.40$ eV. The dipole accounts for the $0.22$ eV above the affinity rule.

A direct finite-volume solution of (\ref{poisson}) on both sides, with the same inputs, also gives $S=0.803$ and $\Delta E_C=3.52$ eV. This tests the solution and matching, not the response assumption. The two-sheet formula (\ref{sheet}) gives $S=0.805$, but this agreement is partly accidental. With $z_s=1.63$ the channel is not in the weak-response limit: the small-$z$ forms give $I_0(z_s)-1=0.665$ instead of $0.784$ and $C_s=12.6$ instead of $17.3$ nm$^{-1}$, and the two errors nearly cancel in $S$.

\textbf{Q.} You earlier insisted that the response was not a trap density. Do the numbers care?

\textbf{A.} They do. The integrated responses $D_j$ are $7.0\times10^{13}$ and $1.7\times10^{13}$ eV$^{-1}$cm$^{-2}$ in the channel and SiO$_2$. If these were real traps, moving the Fermi level by $0.1$ eV would trap about
\begin{equation}
(7.0+1.7)\times10^{13}\times0.1
=8.7\times10^{12}\ {\rm cm^{-2}},
\end{equation}
before any screening. A gate field of 1 MV/cm in SiO$_2$, with static relative permittivity 3.9, induces $2.2\times10^{12}$ electrons cm$^{-2}$. The supposed traps could take up four times that charge. If the Fermi level started well inside the channel gap, such traps would take nearly all the gate charge and leave few free electrons. Reading $D_j$ as chargeable traps would then contradict useful gate control at this field. The conflict is weaker if the Fermi level already lies at the conduction edge.

\textbf{Q.} Is the dipole itself reasonable? Such a thin layer must contain a large field.

\textbf{A.} The far displacements are $A=-0.74$ eV and $B=0.14$ eV, and $1.3\times10^{13}$ electrons cm$^{-2}$ move into SiO$_2$. The peak field there is
\begin{equation}
\frac{C_i|A|}{e\epsilon_i}
=\frac{3.28\times0.742}{2.2}\ {\rm V/nm}
\simeq11\ {\rm MV/cm},
\end{equation}
where $C_i$ and $\epsilon_i$ in the numerical fraction are relative. This is comparable with the rough breakdown field of a SiO$_2$ film, about 10 MV/cm. It does not imply breakdown of the film: the whole dipole step is only $0.22$ eV, far too little for an electron to gain the 9 eV gap energy by crossing it.

Linearity needs more caution. At the interface the channel CNL is $0.25$ eV above $E_0$, while its conduction edge is only $0.10$ eV above the CNL. Here $E_0$ moves away from that edge, into the gap, but a constant $g_s$ so near a band edge remains an approximation.

\section{How far can the result be trusted?}

\textbf{Q.} Then how much does the offset move when the uncertain response parameters change?

\textbf{A.} Change one item at a time. Except in the second and third rows, the metal-contact values are kept fixed or recalculated from (\ref{empirical}), and $g_j$ is then recalculated.

\begin{center}
\begin{tabular}{lc}
change & $\Delta E_C$ (eV)\\
$\lambda_s/\lambda_i$ halved / doubled & 3.48 / 3.57\\
$g_s$ alone halved / doubled & 3.49 / 3.52\\
$g_i$ alone halved / doubled & 3.43 / 3.64\\
coefficient in (\ref{empirical}) 0.05 / 0.20 & 3.42 / 3.66\\
static permittivities 12.0 and 3.9 & 3.49
\end{tabular}
\end{center}

The small effect of $g_s$ is special to this example: the offset passes through a maximum of $3.52$ eV near twice the base $g_s$ and then falls toward $3.44$ eV, the metal-like limit found earlier. The insulator response $g_i$ matters much more. The range of $\lambda_s$ may also be too narrow: for a mass of $0.34\,m_e$, states $0.35$ to $0.10$ eV below the channel edge have density decay lengths of $0.28$ to $0.53$ nm, and the longer value gives $3.59$ eV. The last row uses rough static values for channel and SiO$_2$. It raises $C_s/C_i$, giving still more weight to the insulator, so $S$ rises to $0.83$. Whatever the weights, the two metal-contact values in the base case confine the offset to $3.44$--$3.78$ eV within the model. Doubling both optical permittivities at fixed $g_j$ and $\lambda_j$ instead raises $S$ from $0.80$ to $0.89$, the weakening of pinning discussed above.

\textbf{Q.} Real interfaces also have bonds, hydroxyl groups and fixed charge. Where are they?

\textbf{A.} They are outside the base model. Suppose bonding adds a fixed step $p$ to the insulator's electron energy at the interface. The mismatch becomes $M+p$, and the response changes the far step by $(S-1)(M+p)$. The offset is then
\begin{align}
\Delta E_C(p)&=\chi_s-\chi_i+p+(S-1)(M+p)\nonumber\\
&=\Delta E_C(0)+Sp .
\end{align}
For $p=0.30$ eV the change is $0.24$ eV, larger than the CNL correction itself. The assumption of an interface without such a step is therefore a serious one for a real oxide transistor, where surface preparation and deposition can alter bonding. The calculated $3.5$ eV is a model estimate for a clean, abrupt junction; it is not a measured offset. Decay lengths of 0.1--0.2 nm are also atomic distances, where a continuum permittivity is hard to justify. The parameter changes above do not bound that error.

\textbf{Q.} Does an operating gate voltage change the offset, or only the barrier that an electron sees?

\textbf{A.} Both, by different amounts. I solved (\ref{poisson}) with a positive-gate field of 1 MV/cm in SiO$_2$, using the optical permittivities and continuous displacement. Extrapolating the outer linear potentials back to $x=0$ shows that the offset rises by $12$ meV; the opposite field lowers it by the same amount. With the static permittivities and the same metal-contact values the shift is $8$ meV. Image-force lowering of the barrier is larger. At the same field it is about $0.13$ eV if the channel is treated as a dielectric, with image factor $(\epsilon_s-\epsilon_i)/(\epsilon_s+\epsilon_i)$ and optical permittivities, and $0.26$ eV if it is treated as a conductor. It acts on the escaping carrier and is not part of the band offset.

For transport over or through the barrier, $\Delta E_C/kT=136$ at 300 K. With a tunnelling mass of $0.50\,m_e$ and no image lowering, the Fowler--Nordheim exponent is about $319$ at 1 MV/cm and $32$ at 10 MV/cm; the current contains the exponential of minus this number. This exponent assumes a triangular barrier, so the film must be thicker than the offset divided by $e$ times the field: about 35 nm at 1 MV/cm and 3.5 nm at 10 MV/cm. In such a film intrinsic injection is negligible at the lower field, but the estimate omits defect-assisted leakage, and a much thinner film would need a direct-tunnelling calculation. The gate-induced electrons have a two-dimensional Fermi energy of $15$ meV at zero temperature for a mass of $0.34\,m_e$, below $kT=26$ meV. That energy is measured from the bottom of the lowest subband. Confinement is larger: for a parabolic band, static permittivity 12, a hard wall and a film 10--20 nm thick, the lowest subband lies about $0.10$ eV above the band edge at the interface. This reduces the barrier by an amount comparable with the image lowering, though still small beside the offset.

\textbf{Q.} If I can improve just one input, should it be the CNL or the affinity?

\textbf{A.} Compare equal errors $\delta$. Changing $\Phi_i$ by $\delta$ at fixed $\chi_i$ changes $\Delta E_C$ by $(1-S)\delta\simeq0.20\,\delta$. Changing $\chi_i$ while the CNL keeps its height relative to the bands changes $\Phi_i$ equally, and the offset changes by $-\delta+(1-S)\delta=-S\delta\simeq-0.80\,\delta$. For equal uncertainties in this junction, the affinity matters about four times as much. In a strongly pinned junction, with $S<1/2$, the order is reversed. The full set of values is in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Affinity, channel / SiO2: 4.2 / 0.9 eV
Gap, channel / SiO2: 3.1 / 9.0 eV
CNL above VBM, channel / SiO2: 3.0 / 4.5 eV
CNL below vacuum, channel / SiO2: 4.30 / 5.40 eV
Bare CNL mismatch M: -1.10 eV
Optical permittivity, channel / SiO2: 3.8 / 2.2
Decay length, channel / SiO2: 0.20 / 0.10 nm
Empirical coefficient: 0.10
Metal-contact S, channel / SiO2: 0.5605 / 0.8741
z, channel / SiO2: 1.6309 / 0.7459
g, channel / SiO2: 3.491 / 1.691 1/(eV nm^3)
g*lam, channel / SiO2: 6.982e+13 / 1.691e+13 1/(eV cm^2)
C (relative eps), channel / SiO2: 17.327 / 3.278 1/nm
Weight of channel / SiO2 in 1/S: 0.1591 / 0.8409
Heterojunction S, formula: 0.8027
Heterojunction S, Poisson solution: 0.8027
S from two-sheet law: 0.8054
Conduction offset, affinity rule: 3.300 eV
Conduction offset, CNLs aligned: 4.400 eV
Conduction offset, this theory: 3.517 eV
Conduction offset, Poisson solution: 3.517 eV
Valence offset, this theory: 2.383 eV
Offset range allowed by metal-contact S: 3.438 to 3.783 eV
Far CNL minus E0, SiO2 A / channel B: -0.742 / 0.140 eV
Interface CNL minus E0, SiO2 / channel: -0.849 / 0.251 eV
Electrons moved into SiO2: 1.345e+13 1/cm^2
Transferred charge magnitude: 2.155 uC/cm^2
Dipole energy step: 0.217 eV
Peak dipole field in SiO2: 11.06 MV/cm
S with both permittivities doubled, g fixed: 0.8914
Extra dipole step / offset change: 0.30 / 0.241 eV
Gate field in SiO2: 1.0 MV/cm
Offset shift by gate field: 11.83 meV
Static permittivity, channel / SiO2: 12.0 / 3.9
Static permittivity, metal S fixed: S 0.8296, offset 3.487 eV
Decay-length ratio lam_s/lam_i halved / doubled: offset 3.483 / 3.566 eV
Channel g halved / doubled: offset 3.491 / 3.525 eV
Empirical coefficient 0.05 / 0.20: offset 3.422 / 3.657 eV
Image-force barrier lowering at gate field: 0.132 eV
Tunnelling mass in SiO2 / channel mass: 0.50 / 0.34 m_e
Fowler-Nordheim exponent at 1 / 10 MV/cm: 318.6 / 31.9
Gate-induced electrons: 2.155e+12 1/cm^2
Their 2D Fermi energy at zero temperature: 15.2 meV
kT at 300 K: 25.85 meV; offset/kT: 136.0
Trap charge if g were real, Fermi level moved 0.1 eV: 8.673e+12 1/cm^2
Largest relative error of S in 12 random pairs: 1.0e-05
\end{verbatim}
